# How Dopant Trapping Shifts the Hydration Enthalpy of Proton-Conducting Oxides: a numerical check

```python
# Result under test: complete trapping shifts the hydration enthalpy of
# an oxide, H2O + vacancy + O -> 2 OH, by  -2*E_H + E_V  per H2O.
# E_H, E_V : binding energy per proton and per vacancy (positive = stable)
# H0       : hydration enthalpy with all defects far from dopants
# x        : dopants per ABO3 formula unit; each dopant has 6 oxygen sites
# t_H, t_V : trapped fraction of protons (wet) and of vacancies (dry)
# Partial trapping: mean heat = H0 - 2*t_H*E_H + t_V*E_V, where
# t = R(1-t)(1-c t), R = 6x/(3-6x) exp(E/kT), c = defects per dopant.
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.special import gammaln, logsumexp
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import maximum_bipartite_matching

k_B = const.k / const.e                       # eV/K
kJ_per_eV = const.e * const.N_A / 1000.0
E_H, E_V, H0, x = 0.30, 0.45, -0.80, 0.10
temperatures = (300.0, 600.0, 900.0)


def limit_shift(bind_H, bind_V):
    return -2.0 * bind_H + bind_V


# --- Enumeration: 4 dopants with 2 trap sites each, and 4 free sites ---
# Absolute energies are arbitrary apart from their hydration balance.
proton_energy, vacancy_energy = -1.37, 2.11
water_energy = 2 * proton_energy - vacancy_energy - H0


def microstate_energies(protons, vacancies, bind_H, bind_V):
    energies = []
    for vac in combinations(range(12), vacancies):
        rest = [s for s in range(12) if s not in vac]
        for pro in combinations(rest, protons):
            used = [s // 2 for s in vac + pro if s < 8]
            if len(used) != len(set(used)):
                continue                      # one defect per dopant
            energy = vacancies * vacancy_energy + protons * proton_energy
            energy -= bind_V * sum(s < 8 for s in vac)
            energy -= bind_H * sum(s < 8 for s in pro)
            energies.append(energy)
    return np.array(energies)


beta_cold, step = 1.0 / (k_B * 50.0), 0.01
largest_slope_error = 0.0
for bind_H, bind_V in ((0, 0), (E_H, 0), (0, E_V), (E_H, E_V)):
    levels = [microstate_energies(p, v, bind_H, bind_V)
              for p, v in ((0, 2), (2, 1), (4, 0))]
    for before, after in zip(levels[:-1], levels[1:]):
        def log_K(beta):
            return (logsumexp(-beta * after) - logsumexp(-beta * before)
                    + beta * water_energy)
        slope = -(log_K(beta_cold + step)
                  - log_K(beta_cold - step)) / (2 * step)
        error = abs(slope - H0 - limit_shift(bind_H, bind_V))
        largest_slope_error = max(largest_slope_error, error)
assert largest_slope_error < 1e-6


# --- Partial trapping: mass action against finite canonical sums ---
def trapped_fraction(binding, per_dopant, T):
    R = 6 * x / (3 - 6 * x) * np.exp(binding / (k_B * T))
    b = R * (1 + per_dopant) + 1
    # smaller root, written so that no digits cancel
    return 2 * R / (b + np.sqrt(b * b - 4 * per_dopant * R * R))


def log_binomial(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def canonical_fraction(binding, number, dopants, free_sites, T):
    j = np.arange(0, min(number, dopants) + 1)
    log_weight = (log_binomial(dopants, j) + j * np.log(6.0)
                  + log_binomial(free_sites, number - j)
                  + j * binding / (k_B * T))
    weight = np.exp(log_weight - logsumexp(log_weight))
    return np.sum(j * weight) / number


dopants = 400
free_sites = round(dopants * (3 - 6 * x) / x)
partial = []
largest_fraction_error = largest_heat_error = 0.0
for T in temperatures:
    t_H = trapped_fraction(E_H, 1.0, T)
    t_V = trapped_fraction(E_V, 0.5, T)
    c_H = canonical_fraction(E_H, dopants, dopants, free_sites, T)
    c_V = canonical_fraction(E_V, dopants // 2, dopants, free_sites, T)
    shift = limit_shift(t_H * E_H, t_V * E_V)
    # total trapping energies, wet minus dry, per absorbed H2O
    wet = -c_H * dopants * E_H
    dry = -c_V * (dopants // 2) * E_V
    sum_shift = (wet - dry) / (dopants // 2)
    largest_fraction_error = max(largest_fraction_error,
                                 abs(t_H - c_H), abs(t_V - c_V))
    largest_heat_error = max(largest_heat_error, abs(shift - sum_shift))
    partial.append((T, t_H, t_V, shift))
# Tolerances cover finite size and blocking of free sites (about 1 %).
assert largest_fraction_error < 0.004
assert largest_heat_error < 0.003

# Dilution at 900 K: a million free sites per dopant.
far = dopants * 10**6
dilute_H = canonical_fraction(E_H, dopants, dopants, far, 900.0)
dilute_V = canonical_fraction(E_V, dopants // 2, dopants, far, 900.0)
dilute_shift = limit_shift(dilute_H * E_H, dilute_V * E_V)
assert abs(dilute_shift) < 0.002              # residual trapping remains


# --- Neglected: vacancies shared by two neighbouring dopants ---
def shared_vacancies(L, seed):
    rng = np.random.default_rng(seed)
    sites = L**3
    number = round(x * sites)
    occupied = np.zeros(sites, dtype=bool)
    occupied[rng.choice(sites, number, replace=False)] = True
    occupied = occupied.reshape(L, L, L)
    index = np.arange(sites).reshape(L, L, L)
    even = (np.indices((L, L, L)).sum(axis=0) % 2 == 0)
    rows, columns = [], []
    for axis in range(3):
        both = occupied & np.roll(occupied, -1, axis)
        here = index[both]
        there = np.roll(index, -1, axis)[both]
        is_even = even[both]
        rows.append(np.where(is_even, here, there))
        columns.append(np.where(is_even, there, here))
    rows, columns = np.concatenate(rows), np.concatenate(columns)
    graph = csr_matrix((np.ones(len(rows), dtype=np.int8),
                        (rows, columns)), shape=(sites, sites))
    match = maximum_bipartite_matching(graph, perm_type='column')
    pairs = np.count_nonzero(match >= 0)
    return pairs / (number / 2), len(rows) / (number / 2)


shared_small, _ = shared_vacancies(40, 1)
shared_large, bonds_large = shared_vacancies(60, 2)
assert abs(bonds_large - 6 * x) < 0.05        # random-alloy bond count
assert abs(shared_large - shared_small) < 0.05
shared_shift = limit_shift(E_H, E_V) + shared_large * E_V

# --- Other neglected effects ---
R_H = 6 * x / (3 - 6 * x) * np.exp(E_H / (k_B * 900.0))
R_V = 6 * x / (3 - 6 * x) * np.exp(E_V / (k_B * 900.0))
many_H, many_V = R_H / (1 + R_H), R_V / (1 + R_V)
many_shift = limit_shift(many_H * E_H, many_V * E_V)
stretch_change = 100.0                        # cm^-1, scale only
zero_point = (2 * 0.5 * const.h * const.c * 100 * stretch_change
              / const.e)

full_shift = limit_shift(E_H, E_V)
inverse_span = (1 / 600.0 - 1 / 900.0) / k_B
ratio_free = np.exp(-H0 * inverse_span)
ratio_trapped = np.exp(-(H0 + full_shift) * inverse_span)

print(f"Binding energy per proton: {E_H:.2f} eV")
print(f"Binding energy per vacancy: {E_V:.2f} eV")
print(f"Dopants per formula unit x: {x:.2f}")
print(f"Untrapped hydration enthalpy: {H0:.2f} eV per H2O")
print(f"Fully trapped hydration enthalpy: {H0 + full_shift:.2f} eV per H2O")
print(f"Shift, fully trapped minus untrapped: {full_shift:.2f} eV per H2O")
print(f"Same shift: {full_shift * kJ_per_eV:.1f} kJ/mol of H2O")
print(f"Shift, only protons trapped: {limit_shift(E_H, 0):.2f} eV")
print(f"Shift, only vacancies trapped: {limit_shift(0, E_V):+.2f} eV")
print(f"Vacancy binding at which the fully trapped shift vanishes: {2 * E_H:.2f} eV")
print(f"K(600 K)/K(900 K), untrapped: {ratio_free:.0f}")
print(f"K(600 K)/K(900 K), fixed composition, fully trapped at both: {ratio_trapped:.0f}")
print("Partial trapping, one defect per dopant, mean from dry to fully hydrated:")
for T, t_H, t_V, shift in partial:
    print(f"  {T:.0f} K: trapped protons {t_H:.3f}, "
          f"vacancies {t_V:.4f}, shift {shift:.3f} eV")
print(f"Shift at 900 K after strong dilution: {dilute_shift:.4f} eV")
print("Neglected effects:")
print(f"  900 K, independent trap sites: protons {many_H:.3f}, "
      f"vacancies {many_V:.3f}, shift {many_shift:.3f} eV")
print(f"  Vacancies that can share two dopants: {shared_large:.3f}")
print(f"  Change of this fraction, cell 40 to 60: "
      f"{shared_large - shared_small:+.3f}")
print(f"  Full shift if the second bond adds {E_V:.2f} eV: "
      f"{shared_shift:+.3f} eV")
print(f"  Zero-point change, two O-H stretches by "
      f"{stretch_change:.0f} cm^-1: {zero_point:.4f} eV")
print(f"  Gas term kT at 900 K, cancels in shift: {k_B * 900:.4f} eV")
print(f"Largest van 't Hoff slope error, fixed composition: {largest_slope_error:.1e} eV")
print(f"Largest trapped-fraction error: {largest_fraction_error:.4f}")
print(f"Largest mean-heat error: {largest_heat_error:.4f} eV")
print("no test failed")
```

It prints:

```
Binding energy per proton: 0.30 eV
Binding energy per vacancy: 0.45 eV
Dopants per formula unit x: 0.10
Untrapped hydration enthalpy: -0.80 eV per H2O
Fully trapped hydration enthalpy: -0.95 eV per H2O
Shift, fully trapped minus untrapped: -0.15 eV per H2O
Same shift: -14.5 kJ/mol of H2O
Shift, only protons trapped: -0.60 eV
Shift, only vacancies trapped: +0.45 eV
Vacancy binding at which the fully trapped shift vanishes: 0.60 eV
K(600 K)/K(900 K), untrapped: 174
K(600 K)/K(900 K), fixed composition, fully trapped at both: 457
Partial trapping, one defect per dopant, mean from dry to fully hydrated:
  300 K: trapped protons 0.994, vacancies 1.0000, shift -0.146 eV
  600 K: trapped protons 0.896, vacancies 0.9987, shift -0.088 eV
  900 K: trapped protons 0.750, vacancies 0.9769, shift -0.010 eV
Shift at 900 K after strong dilution: 0.0007 eV
Neglected effects:
  900 K, independent trap sites: protons 0.923, vacancies 0.988, shift -0.109 eV
  Vacancies that can share two dopants: 0.407
  Change of this fraction, cell 40 to 60: -0.006
  Full shift if the second bond adds 0.45 eV: +0.033 eV
  Zero-point change, two O-H stretches by 100 cm^-1: 0.0124 eV
  Gas term kT at 900 K, cancels in shift: 0.0776 eV
Largest van 't Hoff slope error, fixed composition: 1.3e-11 eV
Largest trapped-fraction error: 0.0016
Largest mean-heat error: 0.0009 eV
no test failed
```
